Why Particle-Strengthened Solders Can Show Large Apparent Creep Exponents

**The decision**

A life calculation for a solder joint needs creep rates at service stresses, while the available tests may have been run at higher stresses. Suppose the data near 15 MPa have a log-log slope of 11. One can enter a power law with exponent 11, or a power law with a smaller exponent and a threshold stress. The two agree at 15 MPa and part company elsewhere. In the example used below, with the threshold law taken as the whole creep rate, extrapolation with the fixed slope overestimates the rate at 10 MPa by a factor of ten.

The threshold law for steady creep at fixed temperature and microstructure is

rate = A (σ − σ_th)^n, for σ > σ_th. (1)

Here σ is the applied tensile stress, σ_th is a threshold independent of σ, n is the true exponent, and σ − σ_th is the net stress. A is constant at fixed temperature. Equation (1) is a constitutive assumption, and its weakest point is examined below.

**Contribution 1: the slope of the law**

A log-log plot gives the local slope n_app = d ln(rate)/d ln σ. From (1),

ln(rate) = ln A + n ln(σ − σ_th),

d ln(rate)/dσ = n/(σ − σ_th).

Since d ln σ = dσ/σ, multiplying by σ gives

n_app = n σ/(σ − σ_th) = n + n σ_th/(σ − σ_th). (2)

The reason is a change of reference. An increment dσ is the fraction dσ/σ of the applied stress but the larger fraction dσ/(σ − σ_th) of the net stress. The rate responds to the second fraction with power n, while the plot is read against the first.

Take n = 5 and σ_th = 8.32 MPa, a value derived in the next section. At 15 MPa the net stress is 6.68 MPa, the factor is 15/6.68 = 2.24, and the slope is 11.22. Of this, 5 is the true exponent and 6.22 comes from the threshold. Raising the applied stress by 10 % raises the net stress by 1.5/6.68 = 22.4 %, so the rate grows by 1.224⁵ = 2.75 instead of 1.1⁵ = 1.61.

The slope depends on stress: 29.70 at 10 MPa, 16.29 at 12 MPa and 9.29 at 18 MPa. It diverges as σ approaches σ_th from above and tends to n when σ ≫ σ_th. One exponent taken from two end points σ₁ and σ₂ is therefore an average over ln σ:

n_window = [∫ n_app d ln σ]/ln(σ₂/σ₁) = n ln[(σ₂ − σ_th)/(σ₁ − σ_th)]/ln(σ₂/σ₁).

The second form follows because n_app d ln σ = n dσ/(σ − σ_th). From 10 to 18 MPa it gives 5 ln(9.68/1.68)/ln 1.8 = 14.9.

The opening claim can now be checked. With the rate set to 1.0×10⁻⁶ s⁻¹ at 15 MPa, the fixed slope predicts (10/15)^11.22 × 10⁻⁶ ≈ 1.1×10⁻⁸ s⁻¹ at 10 MPa, against 1.01×10⁻⁹ s⁻¹ from (1). At 18 MPa it predicts 7.7×10⁻⁶ s⁻¹ against 6.39×10⁻⁶ s⁻¹. Both errors are positive because n_app falls with stress: the log-log curve is concave and lies below its tangent.

**Contribution 2: the particles**

A threshold can arise when a dislocation has climbed round a particle and is held at its back face. Assume that the interface relaxes part of the dislocation's stress field, so that the line tension on the face is kT_L with k < 1. The free line has tension T_L = Gb²/2, where G is the shear modulus and b the Burgers vector. Climb is assumed fast, so that detachment sets the threshold.

Between particles a resolved shear stress τ bows the line into an arc of radius R = T_L/(τb). Let the chord be c and the angle between arc and chord at each end be φ. Then c = 2R sin φ, the arc length is 2Rφ, and the swept area is R²(φ − sin φ cos φ). Line energy minus the work of the stress is

g = 2T_L Rφ − τb R²(φ − sin φ cos φ) = T_L R(φ + sin φ cos φ),

where τbR = T_L was used. Differentiating,

dg/dφ = T_L R(1 + cos 2φ) = 2T_L R cos² φ, dc/dφ = 2R cos φ,

so dg/dc = T_L cos φ.

Take the back face of the particle as flat and parallel to the chord, and let both edges of the contact on one particle recede by du. The two neighbouring chords each grow by du, and the contact shortens by 2du. The energy changes by

dE = 2T_L(cos φ − k) du. (3)

For cos φ > k this costs energy and the line stays. Detachment starts at cos φ = k, and it then runs on, because a longer chord means a larger φ. At that point the chord is the clear gap λ between particles, so

τ_th = 2T_L sin φ/(bλ) = (Gb/λ)√(1 − k²). (4)

The prefactor Gb/λ is the Orowan stress, reached when φ = 90° and the line can loop past the particles. At k = 1 there is no attraction and this threshold vanishes.

Take G = 15 GPa, b = 0.318 nm, λ = 500 nm and k = 0.9. The Orowan stress in shear is 15 000 MPa × 0.318/500 = 9.54 MPa. A Schmid factor of 1/2, for a favourably oriented slip system, doubles this to 19.08 MPa in tension. Since √(1 − 0.81) = 0.436, σ_th = 8.32 MPa. Minimizing the energy of a line made of 400 straight segments gives the same ratio, 0.43589; going from 100 to 400 segments shifts it by 2×10⁻⁵. All stresses in the example lie between the threshold and the Orowan stress. The flat face matters. On a particle of circular section the contact shrinks stably as the stress rises and vanishes at a point, so (4) holds with the centre-to-centre spacing in place of λ. A gap of 500 nm between round particles of radius 50 nm then gives 6.93 MPa and a slope of 9.29 at 15 MPa.

**Contribution 3: how many powers feel the net stress**

Equation (4) says when a held line breaks free. It does not prove that the rate depends on σ − σ_th alone. The applied stress may also enter elsewhere, for instance by setting the dislocation density. If m of the n powers feel the net stress,

rate ∝ σ^(n−m) (σ − σ_th)^m,

n_app = (n − m) + mσ/(σ − σ_th) = n + mσ_th/(σ − σ_th). (5)

At 15 MPa, with n and σ_th held fixed, the slope is 6.24 for m = 1, 8.73 for m = 3 and 11.22 for m = 5. The threshold multiplies the whole exponent only when m = n.

**Contribution 4: a rival explanation**

Power-law breakdown can also give a large exponent, without any threshold. For rate ∝ sinh^n(ασ),

n_app = nασ coth(ασ),

which approaches nασ at large ασ. This slope rises with stress, whereas (2) falls. Inverting (2) turns the difference into a plot:

1/n_app = 1/n − (σ_th/n)(1/σ). (6)

Against 1/σ this is a straight line whose intercept gives n and whose slope then gives σ_th. Applied to noise-free rates generated from (1), it returns n = 5.00 and 8.32 MPa, which tests the extraction and not the physics of an alloy. Applied to the sinh law with α = 0.05 MPa⁻¹, whose slope rises from 5.47 to 6.22 over the range used, it returns a threshold of −4.7 MPa. A negative value that exceeds its error contradicts (1) over the range fitted. To reach a slope of 11.22 at 15 MPa, the sinh law needs α = 0.146 MPa⁻¹. The intercept in (6) is then close to zero, so the fitted n and threshold are poorly determined, and the rise of the slope with stress is the more reliable sign, provided diffusional creep is negligible. Added to (1), diffusional creep also makes the slope rise with stress just above the threshold, as shown below.

A single local slope taken from two neighbouring data points needs a wide stress step. With 5 % random error in each rate and 5 % between neighbouring stresses, the error of a local slope is √2 × 0.05/ln 1.05 = 1.45.

**Contribution 5: temperature**

Suppose σ_th is proportional to G, so that c₀ = σ_th/G is constant, and

rate = A₀(σ/G − c₀)^n exp(−Q/RT),

with A₀ independent of temperature. The apparent activation energy at fixed σ is Q_app = −R d ln(rate)/d(1/T) = RT² d ln(rate)/dT. Only G and the exponential vary:

d ln(rate)/dT = n(σ/G)(−d ln G/dT)/(σ/G − c₀) + Q/(RT²),

Q_app = Q + n_app RT²(−d ln G/dT). (7)

The threshold therefore amplifies the modulus correction by the same factor as the exponent. At 373 K, with −d ln G/dT = 1.5×10⁻³ K⁻¹, the product RT²(−d ln G/dT) is 1.74 kJ/mol. For Q = 60 kJ/mol, Q_app at 15 MPa is 79.5 kJ/mol with the threshold and 68.7 kJ/mol without it. If A₀ is instead proportional to G/T, as in common climb-creep laws, both values drop by about 5 kJ/mol and their difference is unchanged.

**Weighing what the model leaves out**

Each change below is made alone, at 15 MPa, and is to be compared with the slope 11.22.

*Size of the threshold.* From (2), d ln n_app/d ln σ_th = σ_th/(σ − σ_th) = 1.24, so a small relative error in σ_th appears slightly enlarged in the slope. Tin is elastically anisotropic, so a single G is a simplification; as an illustration and not a bound, changing G by −20 % or +20 % gives 8.99 or 14.94. The factor 1/2 in T_L is also an estimate. Integrating the elastic energy density of a screw dislocation, G(b/2πr)²/2, over rings 2πr dr from b to λ gives (Gb²/4π) ln(λ/b) = 0.586 Gb². Used as a tension equal in all line directions, this raises σ_th to 9.74 MPa and the slope to 14.27. In fact the energy depends on direction: in an isotropic solid an edge line has 1/(1 − ν) times the energy of a screw, where ν is Poisson's ratio. With ν = 0.36 and 0.586 Gb² as the screw energy, the threshold becomes about 8.8 MPa if the line on the particle is an edge, and about 14.3 MPa if it is a screw, which is close to the applied 15 MPa and gives a slope of about 110; with 0.5 Gb² as the screw energy the two values are 7.5 and 12.2 MPa. The factor 2 from shear to tension is the smallest possible; a factor near 3, as used for polycrystals, raises 8.32 MPa to about 12.7 MPa and the slope to about 33. Equation (4) therefore gives the size of the threshold only roughly, and a life calculation needs a value fitted to creep data.

*Heat.* Below the threshold, (3) gives a finite barrier, 2T_L∫(cos φ − k)du, if both edges of the contact recede together. The integral runs until cos φ has dropped to k or, for a flat face 100 nm wide, until the contact is gone. At 95 % of the threshold the barrier is 1.29 eV. With roughly 10¹⁰ attempts per second and a wait of 100 s, the reachable barrier is k_BT ln(10¹²) = 0.0321 eV × 27.6 = 0.89 eV. On this symmetric path the effective threshold drops to 7.97 MPa and the slope to 10.67. An easier path exists: if one edge recedes alone, only one chord has to grow and the barrier is half as high, 0.64 eV at 95 % of the threshold. The effective threshold is then 7.83 MPa and the slope 10.46. On a flat face the threshold is thus slightly blurred rather than strictly sharp. On a round particle the blurring is much stronger, because the contact is already short near the threshold. For a radius of 50 nm and a centre spacing of 500 nm, which keeps the threshold at 8.32 MPa, the barrier is only 0.065 eV at 95 % and 0.25 eV at 90 % of the threshold; the effective threshold drops to 6.70 MPa and the slope to 9.04.

*Breakdown on top of the threshold.* Replacing the net stress by sinh[α(σ − σ_th)] multiplies (2) by z coth z, with z = α(σ − σ_th). With α = 0.05 MPa⁻¹ the slope becomes 11.64 at 15 MPa and 10.01 at 18 MPa, so it still falls. With α = 0.146 MPa⁻¹ it falls from 30.3 at 10 MPa to 14.58 at 15 MPa and 14.45 at 16 MPa, then rises to 14.79 at 18 MPa, so a slope rising at high stress points to breakdown but does not by itself exclude a threshold.

*Diffusional creep.* A stress σ changes the chemical potential of atoms between differently loaded grain faces by about σΩ, where Ω is the atomic volume. Over a grain size d this drives a strain rate of order DΩσ/(k_BTd²), times a geometrical factor taken as 10. With a lattice diffusivity D of order 10⁻¹⁸ m²/s, Ω = 0.027 nm³ and d = 100 µm, the rate is about 8×10⁻¹¹ s⁻¹ at 15 MPa, negligible beside 10⁻⁶ s⁻¹. Near the threshold it matters. For parallel rates the total slope is the rate-weighted mean of the separate slopes, here n_app and 1. With these rough inputs the two rates are equal near 9 MPa, and the total slope peaks at roughly 30 slightly above that stress instead of diverging. Diffusion along grain boundaries is left out of this estimate. For a boundary 0.5 nm wide it matches the lattice share once its diffusivity reaches about 6×10⁻¹⁴ m²/s; faster boundary diffusion moves the crossing to higher stress and lowers the peak. At 10⁻¹¹ m²/s the crossing lies near 10.9 MPa, and the fixed slope then overestimates the total rate at 10 MPa by a factor of only 1.1 to 1.2 instead of ten; at 3×10⁻¹¹ m²/s it underestimates that rate by a factor of about two. Boundary diffusivities of this order are plausible for tin at 373 K, so neither the size nor the sign of the extrapolation error carries over to a real joint without this estimate.

**The real joint**

The parameters are rough values for a tin-rich Sn-Ag-Cu solder strengthened by Ag₃Sn particles; 373 K is about 0.76 of its melting temperature. A particle radius of 50 nm is at the fine end, and real particles vary in size and are unevenly spread. Measured exponents of roughly ten are known for such solders, but that resemblance does not establish this mechanism, since k and n were chosen here. Real joints also break the assumption of a fixed microstructure: particles coarsen in service. A gap wider by 10 % lowers σ_th by a factor 1.1 and the slope from 11.22 to 10.08, and at fixed stress the joint creeps faster.

For the life calculation, the data are consistent with the threshold form within the tested stress range if the measured slope falls with stress and (6) gives a positive n, a positive threshold and a nearly straight line. This does not settle m in (5): noise-free rates with m = 3 between 10.5 and 18 MPa also give a nearly straight line, but with n = 4.3 and a threshold of 7.65 MPa instead of 5 and 8.32 MPa. Nor does it prove that a threshold exists: two processes in series, with exponents 14 and 8 and equal rates at 14 MPa, have no threshold, yet they give a falling slope, a positive n and a false threshold of 5.7 MPa. Their line is slightly curved, which scatter in the data can hide. Using the threshold form at lower service stresses assumes in addition that the same law and microstructure hold there. Even then, the zero rate that (1) implies below σ_th should not be used as a prediction: diffusion leaves a finite rate there, and thermal detachment adds to it just below the threshold. For the flat face thermal detachment is negligible once the stress is 10 % below σ_th, but for a round particle of radius 50 nm it remains active down to about 20 % below. The main values of the example are in the numerical output.

Calculated quantities

```
temperature: 373 K, over melting point: 0.76
shear modulus: 15 GPa, Burgers vector: 0.318 nm
clear gap: 500 nm, particle radius: 50 nm
tension ratio k: 0.9, true exponent n: 5, Schmid factor: 0.5
reference rate: 1.0e-06 1/s at 15 MPa
Orowan stress, tensile: 19.08 MPa
threshold/Orowan, formula: 0.43589
threshold/Orowan, line with 400 cells: 0.43589
shift from 100 to 400 cells: -2.2e-05
threshold stress, tensile: 8.32 MPa
10 MPa: net 1.68 MPa, factor 5.94, slope 29.70, rate 1.01e-09 1/s
12 MPa: net 3.68 MPa, factor 3.26, slope 16.29, rate 5.08e-08 1/s
15 MPa: net 6.68 MPa, factor 2.24, slope 11.22, rate 1.00e-06 1/s
18 MPa: net 9.68 MPa, factor 1.86, slope 9.29, rate 6.39e-06 1/s
+10% stress at 15 MPa: net stress +22.4 %
  rate factor with threshold: 2.75
  rate factor without threshold: 1.61
window exponent, 10 to 18 MPa: 14.88
slope at 15 MPa, 1 power on net stress: 6.24
slope at 15 MPa, 3 powers on net stress: 8.73
recovered n: 5.00, threshold: 8.32 MPa
sinh law, no threshold, alpha: 0.05 1/MPa
  slope rises from 5.47 to 6.22
  false threshold from the line: -4.7 MPa
slope error, 5% rate scatter and 5% stress step: 1.45
true Q: 60 kJ/mol, modulus softening: 1.5e-03 1/K
apparent Q at 15 MPa, with threshold: 79.5 kJ/mol
apparent Q at 15 MPa, no threshold: 68.7 kJ/mol
thermal energy: 0.0321 eV, attempts: 1e+12
reachable barrier: 0.89 eV
barrier at 0.95 of threshold: 1.29 eV
thermally lowered threshold: 7.97 MPa (0.958 of it)
  slope at 15 MPa then: 10.67
line tension/(G b^2): 0.5 used, 0.586 with logarithm
  threshold with logarithm: 9.74 MPa
  slope at 15 MPa then: 14.27
slope at 15 MPa, modulus -20%: 8.99
slope at 15 MPa, modulus +20%: 14.94
slope at 15 MPa, gap coarsened 10%: 10.08
slope with breakdown, 15 MPa: 11.64
slope with breakdown, 18 MPa: 10.01
lattice diffusivity: 1e-18 m2/s, grain: 100 um
atomic volume: 0.027 nm3
diffusional rate at 15 MPa: 7.9e-11 1/s
rates equal at: 9.23 MPa
largest total slope: 31.6 at 9.56 MPa
```
